\section*{Protons released per adsorbed metal ion: a Maxwell relation, part 2}

An oxide in reversible equilibrium with a solution takes up a divalent metal M$^{2+}$ and releases protons. The solution contains HX, MX$_2$ and a background salt NaX. Temperature and pressure are fixed, and the oxide neither dissolves nor grows. What sets the number $\chi$ of protons released per metal ion?

$\Gamma_H$, $\Gamma_M$ and $\Gamma_X$ are the excesses of protons (net, OH$^-$ counting as $-1$), metal and anion per unit area, relative to water and with the diffuse layer included. Activities are $a_j$, with $x=\ln a_H$, $y=\ln a_M$ and $L=\ln a_X$. Subscripts on $L$, and $\partial_x$, $\partial_y$, denote partial derivatives. SOH is a neutral surface site; $e$, $k$ and $T$ are the elementary charge, Boltzmann's constant and the temperature.

With swamping salt, and uptake strong enough for \eqref{error} to be negligible,
\begin{equation}
\chi=-\left(\frac{\partial\Gamma_H}{\partial\Gamma_M}\right)_x=\left(\frac{\partial y}{\partial x}\right)_{\Gamma_M}.
\label{recall}
\end{equation}
Otherwise, at fixed $a_{Na}$, the two sides, called $\chi_{\rm rel}$ and $\chi_{\rm iso}$, differ by
\begin{equation}
\chi_{\rm rel}-\chi_{\rm iso}=\frac{L_x\,\partial_y\Gamma_X-L_y\,\partial_x\Gamma_X}{\partial_y\Gamma_M}.
\label{error}
\end{equation}
They agree again if the activity ratios $a_H/a_{Na}$ and $a_M/a_{Na}^2$ replace $a_H$ and $a_M$, at fixed chemical potential of NaX.

For a finite dose at constant pH, starting from the bare surface,
\begin{equation}
\Gamma_H(0)-\Gamma_H(\Gamma_M)=\int_0^{\Gamma_M}\chi\,d\Gamma_M' .
\label{integral}
\end{equation}
Dividing by $\Gamma_M$ gives the mean release. The slope of an uptake edge at constant free-metal activity is
\begin{equation}
\left(\frac{\partial\log_{10}\Gamma_M}{\partial\mathrm{pH}}\right)_{a_M}=\chi\left(\frac{\partial\log_{10}\Gamma_M}{\partial\log_{10}a_M}\right)_{\mathrm{pH}} ,
\label{edge}
\end{equation}
where the last factor is the local order of the isotherm.

The share of dissolved metal hydrolysed to MOH$^+$ is $f=(K_h/a_H)/(1+K_h/a_H)$, with $K_h$ the hydrolysis constant. If total dissolved metal is used in place of free metal, the isotherms give $\chi-f$ instead of $\chi$.

Q: The relation connects two unknowns. It does not tell me why $\chi$ should be 1, 2 or something between.

A: That needs a model. Let each site be SOH, SOH$_2^+$, SO$^-$, SOM$^+$ or SOMOH. Relative to SOH these carry $n=0,1,-1,-1,-2$ protons and $m=0,0,0,1,1$ metal ions. The charge of a site is $n+2m$. Put all this charge on one plane and let every site feel the same mean potential $\psi_0$, with $\phi=e\psi_0/kT$. The statistical weight of a state is
\begin{equation}
w=K\exp\left[nx+my-(n+2m)\phi\right],
\end{equation}
with $K$ its formation constant. Let $\bar n$ and $\bar m$ be averages over these weights; $\bar m$ is the coverage.

Change the conditions slightly and put $u=dx-d\phi$, $v=dy-2d\phi$. Each $\ln w$ changes by $nu+mv$. Differentiating the normalised averages gives covariances $C$:
\begin{equation}
d\bar n=C_{nn}u+C_{nm}v,\qquad d\bar m=C_{nm}u+C_{mm}v .
\end{equation}
Solve the second equation for $v$ and insert it in the first:
\begin{equation}
d\bar n=\frac{C_{nm}}{C_{mm}}\,d\bar m+\Big(C_{nn}-\frac{C_{nm}^2}{C_{mm}}\Big)u .
\label{elim}
\end{equation}

Q: Covariances are not chemistry. What do these two coefficients mean?

A: Here $m$ is 0 or 1. Let $n_0$ and $n_1$ be the mean proton numbers of metal-free and metal-bearing sites. Then $C_{mm}=\bar m(1-\bar m)$, and
\begin{equation}
C_{nm}=\bar m n_1-\bar m\left[\bar m n_1+(1-\bar m)n_0\right]=\bar m(1-\bar m)(n_1-n_0).
\end{equation}
The first coefficient is $n_1-n_0\equiv-\chi_0$. The total variance $C_{nn}$ is the mean variance within the two groups, $\kappa$, plus the variance between their means, $\bar m(1-\bar m)(n_1-n_0)^2$. The latter equals $C_{nm}^2/C_{mm}$, so the second coefficient is $\kappa$. Hence
\begin{equation}
d\bar n=-\chi_0\,d\bar m+\kappa\,(dx-d\phi).
\label{response}
\end{equation}
At fixed pH and fixed potential each new metal ion releases $\chi_0$ protons. The number $\kappa$ measures how readily the sites exchange protons when pH or potential changes.

The potential is not fixed, however. Let $s=\bar n+2\bar m$ be the charge per site and $g=d\phi/ds$. At fixed pH, $d\phi=g(d\bar n+2d\bar m)$. Put $d\bar n=-\chi\,d\bar m$ in \eqref{response} and divide by $d\bar m$:
\begin{equation}
-\chi=-\chi_0-\kappa g(2-\chi)
\quad\Rightarrow\quad
\chi=\frac{\chi_0+2\kappa g}{1+\kappa g}.
\label{closed}
\end{equation}
This is a weighted mean of $\chi_0$ and 2. If charging hardly changes the potential, $\kappa g\to0$ and $\chi\to\chi_0$. If $\kappa g$ is large, the surface gives up protons until the charge of the metal is nearly compensated, and $\chi\to2$.

Q: That is the proton count. Does the model give the same isotherm slope, or did you put the relation in?

A: Compute it separately. To expose the role of the electrical work, let the metal's weight contain $e^{-qm\phi}$, where the correct charge is $q=2$. Then $v=dy-q\,d\phi$. At constant coverage $d\bar m=0$, so $d\phi=g\,d\bar n$ and $d\bar n=\kappa u$, with $u=dx-d\phi$. These give
\begin{equation}
u=\frac{dx}{1+\kappa g},\qquad d\phi=\frac{\kappa g\,dx}{1+\kappa g}.
\end{equation}
The condition $C_{nm}u+C_{mm}v=0$ gives $v=\chi_0u$, hence
\begin{equation}
\left(\frac{\partial y}{\partial x}\right)_{\bar m}=\frac{\chi_0+q\kappa g}{1+\kappa g}.
\end{equation}
For $q=2$ this is \eqref{closed}. For another $q$ the proton count is still \eqref{closed}, since $v$ was eliminated there. The two sides then differ by $(q-2)\kappa g/(1+\kappa g)$. The relation can therefore expose a binding model whose electrical work does not match its charge.

Q: Now give me numbers, including $g$.

A: Take round parameters in the rough regime of an alumina-like oxide abrasive taking up divalent copper in a polishing slurry. The point of zero charge is at pH 9; silica, which is not positively charged at these pH values, is not represented. There are 5 sites per nm$^2$, a Stern capacitance $C=1$ F/m$^2$ and 10 mmol/L of 1:1 salt at 298.15 K. The p$K$ values for loss of a proton from SOH$_2^+$ and SOH are 7 and 11; $\log_{10}K$ is 0.5 for SOM$^+$ and $-8$ for SOMOH. At pH 5.5 let 5\,\% of the sites carry metal, or 0.25 ions per nm$^2$. The model then needs $a_M=22.9\times10^{-6}$ (referred to 1 mol/L). The surface potential is 169 mV, the potential $\psi_d$ where the diffuse layer begins is 115 mV, and the charge is $5.4\ \mu$C/cm$^2$.

For the diffuse layer write $\phi_d=e\psi_d/kT$. With $\varepsilon$ the permittivity, $c$ the number density of each salt ion and $z$ the distance, the Poisson--Boltzmann equation is $\phi''=(2e^2c/\varepsilon kT)\sinh\phi$. Multiply by $2\phi'$ and integrate from the bulk, where $\phi=\phi'=0$:
\begin{equation}
(\phi')^2=\frac{4e^2c}{\varepsilon kT}(\cosh\phi-1)=\frac{8e^2c}{\varepsilon kT}\sinh^2\frac{\phi}{2}.
\end{equation}
The surface charge is $\sigma=-(\varepsilon kT/e)\phi'$ at the start of the layer, so
\begin{equation}
\sigma=\sqrt{8\varepsilon kTc}\,\sinh\frac{\phi_d}{2},\qquad
C_d=\frac{d\sigma}{d\psi_d}=\frac{e}{2kT}\sqrt{8\varepsilon kTc}\,\cosh\frac{\phi_d}{2}.
\end{equation}
With relative permittivity 78.4 this gives $C_d\approx1.08$ F/m$^2$. The two capacitors are in series. With $N_s$ sites per area and $\sigma=eN_ss$,
\begin{equation}
g=\frac{e^2N_s}{kT}\Big(\frac1C+\frac1{C_d}\Big)\approx31.2\,(1+0.93)\approx60 .
\end{equation}
The site populations give $\chi_0=1.456$ and $\kappa=0.0530$, so $\kappa g=3.185$ and
\begin{equation}
\chi=\frac{1.456+2\times3.185}{1+3.185}=1.870 .
\end{equation}
Finite differences of the numerically solved model give 1.87007 from the proton balance and 1.87007 from the isotherms. For pH 4.5, 5.5 and 6.5 and coverages of 1, 5 and 15\,\%, the two sides agree to the four printed decimals, with values from 1.87 to 1.93. These figures assume a diffuse layer of background salt alone. At pH 4.5 the model needs 0.3 to 8 mmol/L of metal beside 10 mmol/L of salt, which is not swamping; with the metal salt included and Na$^+$ fixed, the two sides there differ by 0.03 to 0.07.

Q: So a site chemistry that releases about one and a half protons looks almost like a two-proton reaction?

A: Yes, in this state. A metal ion brings two charges, and 1.87 leave as protons. The surface keeps $2-1.87=0.13$ charges per ion. An integer near $\chi$ is therefore not a reliable label for the bound species.

Q: How would I measure it, and what would it cost in base?

A: At pH 5.3 and 5.7 the same 5\,\% coverage needs $\log_{10}a_M=-4.266$ and $-5.014$. The slope is $0.748/0.4=1.87$. If each logarithm has an independent random error $\delta$, the slope has an error $\sqrt2\,\delta/0.4$, so a narrow pH interval is costly.

The proton excess per site falls from 0.0609 on the bare surface to $-0.0325$. Division of the difference by 0.05 gives a mean release of 1.87; the integral \eqref{integral}, evaluated from isotherm slopes, gives the same. With 1000 m$^2$ of oxide per litre the surface takes up 0.415 mmol/L of metal, and holding the pH needs $1.87\times0.415=0.776$ mmol/L of base if the salt stays at 10 mmol/L. In a closed beaker it does not: the added MX$_2$ and NaOH leave almost 0.8 mmol/L more NaX, the surface holds more protons at the higher salt level, and the base needed falls to about 0.768 mmol/L, or 1.85 per metal ion.

The edge slope at fixed activity is 1.48, and the isotherm order is 0.790. Their ratio is 1.87, as \eqref{edge} requires. Taking the edge slope itself for $\chi$ would be 21\,\% too low.

Q: Try to break the relation.

A: First use the wrong charge $q=3$ at the same pH and coverage. The proton balance still gives 1.870, but the isotherm slope becomes 2.631. The difference, 0.761, is the predicted $\kappa g/(1+\kappa g)$.

Next take 5 mmol/L of free metal beside 10 mmol/L of sodium, with ideal activities, and include all diffuse-layer excesses:
\begin{center}
\begin{tabular}{lcc}
 & pH 5 & pH 4\\
release, fixed Na$^+$ & 1.927 & 1.635\\
slope, fixed Na$^+$ & 1.919 & 1.987\\
both sides, activity ratios & 1.962 & 2.034
\end{tabular}
\end{center}
The differences in the simple form, $0.008$ and $-0.352$, agree with \eqref{error}. At both pH values $L_y\approx0.5$, while $L_x$ is at most 0.005, so the term with $\partial_x\Gamma_X$ dominates. Per site, $\partial_x\Gamma_X$ is $-0.003$ at pH 5 and $0.013$ at pH 4, about four times larger in size. The error grows about forty times. The remaining factor of about ten comes from the denominator: at pH 4 little metal is taken up, and the uptake responds much less to the metal activity. The value 2.034 does not contradict \eqref{closed}, which counts only ions bound to the sites, in swamping salt and at fixed pH. Here the diffuse-layer excesses are counted as well, and the ratio $a_H/a_{Na}$ is fixed instead of the pH.

Q: Which neglected effect matters most for your 1.87?

A: Of those I have tried, the position of the metal charge. Suppose that it sits where the diffuse layer begins, while the proton charge stays on the surface. Split $g=g_S+g_d$ into its Stern and diffuse parts. Now $d\phi_0=g_S\,d\bar n+g_d(d\bar n+2d\bar m)$, where $\phi_0$ is the potential felt by protons. Equation \eqref{response} holds with $\phi_0$ in place of $\phi$, and the same steps give
\begin{equation}
\chi=\frac{\chi_0+2\kappa g_d}{1+\kappa(g_S+g_d)} .
\end{equation}
The Stern part has left the numerator, because the metal charge no longer acts on the protons across that capacitor. The site populations and the diffuse layer change as well: at the same pH, coverage and formation constants, $\chi_0=1.34$, $\kappa=0.082$ and $g_d=17.6$ (with $g_S=31.2$), and $\chi$ drops to 0.85. With the one-plane values of these quantities the formula would give 1.08. Both sides of \eqref{recall} give 0.85 for the new placement: the relation holds, while the prediction has changed by more than a factor of two.

The other effects tried are small here. Diffuse-layer metal is $-0.04\,\%$ of the adsorbed amount, negative because the positive surface repels M$^{2+}$. With the bulk Na$^+$ concentration held at 10 mmol/L, including the diffuse excesses and the drift of the anion activity changes $\chi$ by less than 0.001. The salt formed during a closed titration at 1000 m$^2$ per litre is a larger effect: it lowers the base per metal ion to 1.85. For a rough hydrolysis p$K$ of 8, $f=0.003$. Using concentration for activity, with the Davies equation for the activity coefficient, raises the two-isotherm slope from 1.870 to 1.874. A rough solubility limit for the hydroxide lies at $\log_{10}a_M=-2.3$, well above the $-4.64$ of the example.

Q: Would you quote 1.87 for a real copper polishing slurry?

A: No. Site density and capacitance are of a plausible order, but 115 mV is high if read as a zeta potential; for oxides in such a salt, some tens of mV are more usual. Anions bound near the surface, absent here, can lower it. The plane of the metal charge is also uncertain, and between the two placements tried the model gives 1.87 and 0.85. Real slurries may contain complexing agents, which make free metal differ from total metal, and the oxide may dissolve or take up carbonate; these effects are not sized here. What can be carried over is the procedure, provided that the oxide does not dissolve and that complexing agents and carbonate are absent: at equilibrium, in swamping salt and with uptake strong enough for \eqref{error} to be negligible, measure the base at fixed pH and the free-metal activity at fixed coverage, and compare the two, keeping the salt formed by the titration small beside the background or correcting for it. The main figures stand in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature 298.15 K; site density 5.0 /nm2
Stern capacitance 1.0 F/m2; salt 10 mmol/L
relative permittivity of water 78.4
pK1 7.0; pK2 11.0; log K(SOM+) 0.5; log K(SOMOH) -8.0
pH, coverage, log10 a_M, chi (proton balance), chi (isotherms):
  4.5  0.01  -3.566  1.8747  1.8747
  4.5  0.05  -2.774  1.8659  1.8659
  4.5  0.15  -2.085  1.8827  1.8827
  5.5  0.01  -5.437  1.8690  1.8690
  5.5  0.05  -4.640  1.8701  1.8701
  5.5  0.15  -3.979  1.9064  1.9064
  6.5  0.01  -7.310  1.8788  1.8788
  6.5  0.05  -6.520  1.8936  1.8936
  6.5  0.15  -5.899  1.9331  1.9331
WORKED STATE: pH 5.5, coverage 0.05 of sites
metal density 0.250 /nm2
log10 a_M -4.6400; a_M 22.91 umol/L
surface potential 168.8 mV; outer-plane potential 114.7 mV
surface charge 5.40 uC/cm2
net protons per site -0.03253; on bare surface 0.06090
chi from proton balance 1.87007
chi from isotherm slope 1.87007
chi0 1.4562; kappa 0.05296; g 60.15; kappa*g 3.185
chi from closed formula 1.87007
mean release from bare surface 1.8686 H+ per metal ion
same from integrated isotherm slopes 1.8686
edge slope dlog(G_M)/dpH 1.4782; isotherm order 0.7904
isotherms at pH 5.3, 5.7: log10 a_M -4.2662, -5.0143
chi from these two isotherms 1.8702
slurry area 1000 m2/L: metal taken up 0.415 mmol/L
base needed to hold pH 0.776 mmol/L
TESTS OF SCOPE
wrong charge q=3: proton balance 1.8701, slope 2.6311
  breach 0.7611; predicted 0.7611
metal-rich bulk: 5 mmol/L M2+, 10 mmol/L Na+
 pH 5.0, ratio form: release 1.96208, slope 1.96208
  simple form: release 1.92718, slope 1.91894
  difference 0.00824; predicted 0.00824
  d(anion excess per site)/d ln a_H -0.00344
 pH 4.0, ratio form: release 2.03380, slope 2.03380
  simple form: release 1.63548, slope 1.98739
  difference -0.35191; predicted -0.35191
  d(anion excess per site)/d ln a_H 0.01325
NEGLECTED EFFECTS AT THE WORKED STATE
diffuse-layer metal / adsorbed metal -4.10e-04
with diffuse excesses: chi 1.86958, slope 1.86988
metal charge on outer plane: chi 0.8459, slope 0.8459
  log10 a_M then -5.169
hydrolysed share of dissolved metal 0.00315 (pK 8.0, rough)
concentration used for activity: chi 1.8741 against 1.8702
hydroxide saturation at log10 a_M -2.3 (rough)
\end{verbatim}
